# Cycle-averaged field of a radio-frequency sheath with a sharp electron edge: a program that tests the result

```python
# Result under test: cycle-averaged field in a planar rf sheath,
#   Ebar = J0/(pi*eps0*omega) * (sin(phi) - phi*cos(phi)),
# at a point passed by a sharp electron edge at phases +phi and -phi.
# Phase zero: sheath fully expanded. J0: electron current amplitude.
# Scaled units: length s0 = J0/(e*omega*n0), density n0 (sheath edge),
# field E0 = J0/(eps0*omega) = e*n0*s0/eps0, time as phase theta = omega*t.
# w = n0/n_ion; H = s0^2/(pi*Debye length^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded

pi = np.pi


def bracket(phi):
    return np.sin(phi) - phi * np.cos(phi)


# ---- Direct average for arbitrary ion profiles ----
def direct_average(density, harmonic, fraction):
    """Move the edge, apply Gauss's law by quadrature, average in time."""
    theta = np.linspace(0, 2 * pi, 40001)
    half = 20000

    def edge_speed(t, s):
        return [(np.sin(t) + harmonic * np.sin(3 * t)) / density(s[0])]

    sol = solve_ivp(edge_speed, (0, 2 * pi), [0.0], t_eval=theta,
                    method="DOP853", rtol=1e-10, atol=1e-12, max_step=0.05)
    assert sol.success
    edge = sol.y[0]
    point = fraction * edge[half]
    phi_out = np.interp(point, edge[:half + 1], theta[:half + 1])
    phi_back = np.interp(point, edge[half:][::-1], theta[half:][::-1])
    assert abs(phi_out + phi_back - 2 * pi) < 1e-5
    grid = np.linspace(0, edge.max(), 40001)
    charge = cumulative_trapezoid(density(grid), grid, initial=0)
    field = np.where(edge < point, np.interp(point, grid, charge)
                     - np.interp(edge, grid, charge), 0.0)
    return phi_out, trapezoid(field, theta) / (2 * pi)


def bumpy(y):
    return 1 + 0.5 * np.sin(3 * y)


def falling(y):
    return np.exp(-0.4 * y)


worst_sine = 0.0
for profile in (bumpy, falling):
    for fraction in (0.2, 0.5, 0.8):
        phi, mean = direct_average(profile, 0.0, fraction)
        worst_sine = max(worst_sine, abs(mean * pi / bracket(phi) - 1))
assert worst_sine < 1e-5
phi, mean = direct_average(falling, 0.3, 0.2)
harmonic_error = abs(mean * pi / bracket(phi) - 1)
assert harmonic_error > 0.05

# ---- Example: rough typical argon etching reactor ----
frequency = 13.56e6       # Hz
n0 = 5e15                 # m^-3
Te = 3.0                  # eV
J0 = 50.0                 # A/m^2
pressure_mTorr = 3.0
gas_temperature = 300.0   # K
cross_section = 5e-19     # m^2, rough ion-neutral charge exchange
ion_mass = 39.95 * const.atomic_mass
e, eps0 = const.e, const.epsilon_0
omega = 2 * pi * frequency
s0 = J0 / (e * omega * n0)
E0 = J0 / (eps0 * omega)
debye = np.sqrt(eps0 * Te / (e * n0))
H = s0**2 / (pi * debye**2)
bohm = np.sqrt(e * Te / ion_mass)


def inverse_density(phi):
    return 1 + H * (phi / 2 + phi * np.cos(2 * phi) / 4
                    - 3 * np.sin(2 * phi) / 8)


# Ion energy and flux conservation, integrated without the closed form
def ion_equations(phi, state):
    dy = np.sqrt(1 - 2 * state[1]) * np.sin(phi)
    return [dy, -H * bracket(phi) * dy]


sol = solve_ivp(ion_equations, (0, pi), [0.0, 0.0], method="DOP853",
                rtol=1e-10, atol=1e-12)
width = 2 + 5 * pi * H / 12
w_wall = 1 + 3 * pi * H / 4
mean_voltage = Te * (w_wall**2 - 1) / 2
assert abs(sol.y[0, -1] / width - 1) < 1e-7
assert abs(-Te * sol.y[1, -1] / mean_voltage - 1) < 1e-7

phase_grid = np.linspace(0, pi, 2001)
w_grid = inverse_density(phase_grid)
y_grid = cumulative_trapezoid(w_grid * np.sin(phase_grid), phase_grid,
                              initial=0)
assert abs(y_grid[-1] / width - 1) < 1e-5

# Mean voltage from the instantaneous field over space and time
charge_grid = cumulative_trapezoid(1 / w_grid, y_grid, initial=0)
times = np.linspace(0, pi, 1001)
edge_charge = np.interp(np.interp(times, phase_grid, y_grid),
                        y_grid, charge_grid)
instant = np.maximum(0, charge_grid[None, :] - edge_charge[:, None])
voltage_time = trapezoid(instant, y_grid, axis=1) * E0 * s0
quadrature_voltage = trapezoid(voltage_time, times) / pi
assert abs(quadrature_voltage / mean_voltage - 1) < 1e-3

angles = np.array([60.0, 90.0, 120.0, 180.0])
phis = np.radians(angles)
places = np.interp(phis, phase_grid, y_grid)
mean_fields = bracket(phis) / pi

# ---- Neglected effect: warm electrons, ion profile held fixed ----
nodes = np.linspace(-2, y_grid[-1], 1100)
step = nodes[1] - nodes[0]
ions = 1 / np.interp(nodes, y_grid, w_grid)


def warm_average(eps):
    """Poisson-Boltzmann fields averaged in time; eps=(Debye/s0)^2."""
    u = np.log(ions)
    phases = np.linspace(pi, 0, 121)
    fields = []
    for theta in phases:
        wall_field = 1 + np.cos(theta)
        for _ in range(600):
            electrons = np.exp(u)
            slope = eps * np.diff(u) / step
            excess = electrons - ions
            residual = np.empty_like(u)
            residual[0] = u[0]
            residual[1:-1] = slope[:-1] - slope[1:] + step * excess[1:-1]
            residual[-1] = slope[-1] + wall_field + step * excess[-1] / 2
            bands = np.zeros((3, len(u)))
            bands[0, 2:] = -eps / step
            bands[1] = 2 * eps / step + step * electrons
            bands[1, 0] = 1
            bands[1, -1] = eps / step + step * electrons[-1] / 2
            bands[2, :-1] = -eps / step
            change = solve_banded((1, 1), bands, -residual)
            u = u + change
            if np.max(abs(change)) < 1e-8 * (1 + np.max(abs(u))):
                break
        else:
            raise RuntimeError("Poisson-Boltzmann iteration failed")
        fields.append(-eps * np.diff(u) / step)
    average = -trapezoid(np.array(fields), phases, axis=0) / pi
    return np.interp(places[:3], (nodes[1:] + nodes[:-1]) / 2, average)


eps_example = (debye / s0)**2
warm_shift = warm_average(eps_example) / mean_fields[:3] - 1
cold_shift = warm_average(eps_example / 100) / mean_fields[:3] - 1
assert np.max(abs(cold_shift)) < 0.02
assert np.max(abs(warm_shift)) > 10 * np.max(abs(cold_shift))


# ---- Neglected effect: steady ion current and electron burst ----
# Cold-electron limit: electrons are lost only when the edge touches the
# electrode. The shifts are taken at fixed positions in a fixed ion profile;
# the edge then passes these positions at other phases than before.
def ion_current_shift(ratio):
    """Edge charge drifts; electrons reaching the electrode are lost."""
    theta = np.linspace(-pi, 3 * pi, 8001)
    edge_q = np.empty_like(theta)
    edge_q[0] = 2.0
    gain = -np.diff(np.cos(theta)) + ratio * np.diff(theta)
    for i, dq in enumerate(gain):
        edge_q[i + 1] = min(2.0, edge_q[i] + dq)
    last = slice(4000, None)
    means = [trapezoid(np.maximum(0, 1 - np.cos(p) - edge_q[last]),
                       theta[last]) / (2 * pi) for p in phis]
    return np.array(means) / mean_fields - 1


current_ratio = e * n0 * bohm / J0
current_shift = ion_current_shift(current_ratio)
assert np.max(abs(ion_current_shift(current_ratio / 100))) < 0.02

# ---- Neglected effect: ion motion in the instantaneous field ----
plasma_ion = np.sqrt(n0 * e**2 / (eps0 * ion_mass))
launch = np.linspace(0, 2 * pi, 96, endpoint=False)
position = np.zeros(96)
speed = np.full(96, bohm / (omega * s0))
transit = np.full(96, np.nan)
impact = np.full(96, np.nan)
dt = 2 * pi / 400
cos_grid = np.cos(phase_grid)


def push(y, elapsed):
    local = np.interp(y, y_grid, cos_grid)
    return (plasma_ion / omega)**2 * np.maximum(
        0, np.cos(launch + elapsed) - local)


acceleration = push(position, 0.0)
for k in range(8000):
    middle = speed + acceleration * dt / 2
    new_position = position + middle * dt
    acceleration = push(new_position, (k + 1) * dt)
    speed = middle + acceleration * dt / 2
    hit = np.isnan(transit) & (new_position >= y_grid[-1])
    transit[hit] = (k + (y_grid[-1] - position[hit])
                    / (new_position[hit] - position[hit])) * dt
    impact[hit] = speed[hit]
    position = new_position
    if not np.isnan(transit).any():
        break
assert not np.isnan(transit).any()
transit_static = 2 * s0 / bohm * frequency
transit_periods = transit / (2 * pi)
ripple = (transit.max() - transit.min()) / (2 * transit.mean())
# Finite transit in rf periods leaves a real difference from mean-field flow
assert abs(transit_periods.mean() / transit_static - 1) < 0.15
assert ripple < 0.15
impact_eV = ion_mass * (impact * omega * s0)**2 / (2 * e)

wall_plasma = np.sqrt(n0 / w_wall * e**2 / (eps0 * const.m_e))
gas_density = (pressure_mTorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)

print(f"direct average, worst relative error: {worst_sine:.1e}")
print(f"error with 30% third-harmonic current: {100*harmonic_error:.1f} %")
print(f"frequency: {frequency/1e6:.2f} MHz")
print(f"sheath-edge density: {n0/1e6:.1e} cm^-3")
print(f"electron temperature: {Te:.1f} eV")
print(f"current amplitude J0: {J0/10:.1f} mA/cm2")
print(f"field scale E0: {E0/100:.1f} V/cm")
print(f"length s0: {s0*1e3:.3f} mm")
print(f"Debye length: {debye*1e3:.3f} mm")
print(f"H: {H:.3f} (no unit)")
print(f"sheath width: {width*s0*1e3:.2f} mm")
print(f"density ratio n0/n at electrode: {w_wall:.2f} (no unit)")
print(f"mean sheath voltage, formula: {mean_voltage:.1f} V")
print(f"mean sheath voltage, quadrature: {quadrature_voltage:.1f} V")
print(f"peak sheath voltage: {voltage_time[0]:.1f} V")
for i, angle in enumerate(angles):
    print(f"phi {angle:.0f} deg: x = {places[i]*s0*1e3:.3f} mm, "
          f"n = {n0/inverse_density(phis[i])/1e6:.2e} cm^-3")
    print(f"  bracket {bracket(phis[i]):.4f}, peak field "
          f"{E0*(1-np.cos(phis[i]))/100:.1f} V/cm, "
          f"mean field {E0*mean_fields[i]/100:.1f} V/cm")
for i in range(3):
    print(f"warm-electron shift at {angles[i]:.0f} deg: "
          f"{100*warm_shift[i]:+.2f} %; Te/100: {100*cold_shift[i]:+.3f} %")
print(f"ion current / J0: {100*current_ratio:.2f} %")
for i, angle in enumerate(angles):
    print(f"ion-current shift at x listed for phi {angle:.0f} deg: "
          f"{100*current_shift[i]:+.1f} %")
print(f"ion transit, mean-field formula: {transit_static:.2f} rf periods")
print(f"ion transit, trajectories: {transit_periods.mean():.2f} rf periods")
print(f"ripple of total sheath ion charge, half spread: {100*ripple:.2f} %")
print(f"ion impact energy range: {impact_eV.min():.0f} to "
      f"{impact_eV.max():.0f} eV")
print(f"(omega/electron plasma frequency)^2 at electrode: "
      f"{100*(omega/wall_plasma)**2:.2f} %")
print(f"gas: {pressure_mTorr:.1f} mTorr, {gas_temperature:.0f} K")
print(f"rough charge-exchange cross-section: {cross_section*1e4:.0e} cm2")
print(f"ion free path: {free_path*1e3:.1f} mm")
print(f"sheath width / ion free path: {width*s0/free_path:.2f} (no unit)")
print("verified")
```

It prints:

```
direct average, worst relative error: 7.3e-09
error with 30% third-harmonic current: 15.3 %
frequency: 13.56 MHz
sheath-edge density: 5.0e+09 cm^-3
electron temperature: 3.0 eV
current amplitude J0: 5.0 mA/cm2
field scale E0: 662.8 V/cm
length s0: 0.733 mm
Debye length: 0.182 mm
H: 5.152 (no unit)
sheath width: 6.41 mm
density ratio n0/n at electrode: 13.14 (no unit)
mean sheath voltage, formula: 257.4 V
mean sheath voltage, quadrature: 257.4 V
peak sheath voltage: 608.7 V
phi 60 deg: x = 0.403 mm, n = 3.70e+09 cm^-3
  bracket 0.3424, peak field 331.4 V/cm, mean field 72.2 V/cm
phi 90 deg: x = 1.152 mm, n = 1.65e+09 cm^-3
  bracket 1.0000, peak field 662.8 V/cm, mean field 211.0 V/cm
phi 120 deg: x = 2.864 mm, n = 7.44e+08 cm^-3
  bracket 1.9132, peak field 994.2 V/cm, mean field 403.6 V/cm
phi 180 deg: x = 6.405 mm, n = 3.81e+08 cm^-3
  bracket 3.1416, peak field 1325.6 V/cm, mean field 662.8 V/cm
warm-electron shift at 60 deg: +42.96 %; Te/100: +0.516 %
warm-electron shift at 90 deg: +7.49 %; Te/100: +0.075 %
warm-electron shift at 120 deg: +1.32 %; Te/100: +0.013 %
ion current / J0: 4.31 %
ion-current shift at x listed for phi 60 deg: -37.7 %
ion-current shift at x listed for phi 90 deg: -20.0 %
ion-current shift at x listed for phi 120 deg: -14.0 %
ion-current shift at x listed for phi 180 deg: -11.5 %
ion transit, mean-field formula: 7.38 rf periods
ion transit, trajectories: 7.40 rf periods
ripple of total sheath ion charge, half spread: 0.15 %
ion impact energy range: 232 to 287 eV
(omega/electron plasma frequency)^2 at electrode: 0.60 %
gas: 3.0 mTorr, 300 K
rough charge-exchange cross-section: 5e-15 cm2
ion free path: 20.7 mm
sheath width / ion free path: 0.31 (no unit)
verified
```
